# Passivity and double moment matching in congruence reduction of RC nets

I want to replace an RC net with $n$ nodes and $m$ ports by a model with at most $qm$ unknowns, where $q$ is a positive integer of my choice. I will show that projection on a block Krylov space gives a passive model, and that $q$ blocks of basis vectors reproduce $2q$ block moments of the port impedance. I then derive the error in the first unmatched moment and a bound on the error at finite frequency.

## 1. Premises and conventions

**The net.** It consists of linear, time-invariant resistors and capacitors with positive values. The supply and the ground are ideal and held at constant potentials. I measure each voltage as a deviation from the unloaded steady state, so that supply and ground together act as one reference node. The voltages of the other $n$ nodes form the vector $x(t)$.

**The ports.** Each of the $m$ ports lies between one node and the reference. The vector $u(t)$ holds the currents injected into the ports, so a load that draws current counts as negative. The vector $y(t)$ holds the port voltages. Column $a$ of the $n\times m$ matrix $B$ is the unit vector of the node of port $a$.

**Connection.** Every node has a path of resistors to the reference.

Kirchhoff's current law then reads

$$C\dot x+Gx=Bu,\qquad y=B^Tx. \tag{1}$$

To find the properties of $G$ and $C$, I give each element $e$ an incidence vector $d_e$, with entry $+1$ at one terminal and $-1$ at the other, and with no entry for the reference. The voltage across the element is $d_e^Tx$. A conductance $g_e$ adds $g_ed_ed_e^Tx$ to the currents leaving the nodes, and a capacitance $c_e$ adds $c_ed_ed_e^T\dot x$. Summing over the elements shows that $G$ and $C$ are symmetric, with

$$x^TGx=\sum_{\text{resistors}}g_e\,(d_e^Tx)^2,\qquad x^TCx=\sum_{\text{capacitors}}c_e\,(d_e^Tx)^2. \tag{2}$$

Both forms are nonnegative. If the first vanishes, the two ends of every resistor are at equal voltage, and the connection premise forces $x=0$. Hence $G$ is positive definite. The matrix $C$ is positive semidefinite, and it is singular if some node has no capacitor attached.

The proofs below use three facts: $G$ is real, symmetric and positive definite; $C$ is real, symmetric and positive semidefinite; and one real, nonzero matrix $B$ describes both input and output. These facts, with arithmetic free of rounding, are the range of validity of the results.

I write $s=\sigma+\mathrm j\omega$ for the Laplace variable, $T$ for the transpose and $\dagger$ for the conjugate transpose. The notation $H\succeq0$ means that $H$ is positive semidefinite. With zero initial state, (1) becomes $(G+sC)x=Bu$, and the port impedance matrix is

$$Z(s)=B^TK(s)^{-1}B,\qquad K(s)=G+sC. \tag{3}$$

I call a model **passive** if every continuously differentiable solution that starts from the zero state satisfies $\int_0^{t_1}u^Ty\,dt\ge0$ for all $t_1\ge0$. I call an impedance matrix **positive real** if, in the half-plane $\sigma>0$, it is analytic, is real for real $s$, and has $Z+Z^\dagger\succeq0$.

## 2. Modes and moments of the full net

Since $G$ is positive definite, it has a symmetric positive definite square root. The matrix $G^{-1/2}CG^{-1/2}$ is symmetric and positive semidefinite. By the spectral theorem an orthogonal matrix $U$ brings it to the form $\Theta=\mathrm{diag}(\tau_1,\dots,\tau_n)$ with all $\tau_i\ge0$. I set $\Phi=G^{-1/2}U$, with columns $\varphi_i$, and obtain

$$\Phi^TG\Phi=I,\qquad \Phi^TC\Phi=\Theta. \tag{4}$$

Thus $\Phi^TK\Phi=I+s\Theta$, and inversion gives

$$K(s)^{-1}=\sum_{i=1}^n\frac{\varphi_i\varphi_i^T}{1+s\tau_i},\qquad Z(s)=\sum_{i=1}^n\frac{\beta_i\beta_i^T}{1+s\tau_i},\qquad \beta_i=B^T\varphi_i. \tag{5}$$

The $\tau_i$ are the time constants of the net. A positive $\tau_i$ can contribute a pole at $-1/\tau_i$, while a vanishing one contributes a constant resistance matrix.

For the expansion about $s=0$ I define

$$A=G^{-1}C,\qquad X_0=G^{-1}B,\qquad X_k=A^kX_0. \tag{6}$$

Then $K=G(I+sA)$ and $K^{-1}B=(I+sA)^{-1}X_0$. From (4), $G^{-1}=\Phi\Phi^T$ and $\Phi^TC=\Theta\Phi^{-1}$, so $A=\Phi\Theta\Phi^{-1}$ has the eigenvalues $\tau_i$. The geometric series for $(I+sA)^{-1}$ therefore converges for $|s|\tau_{\max}<1$, where $\tau_{\max}$ is the largest time constant. In that disc

$$K^{-1}B=\sum_{k=0}^\infty(-s)^kX_k,\qquad Z(s)=\sum_{k=0}^\infty(-s)^kM_k,\qquad M_k=B^TX_k. \tag{7}$$

I call the $n\times m$ matrices $X_k$ the **state moments** and the $m\times m$ matrices $M_k$ the **block moments**. In my convention the factor $(-1)^k$ stands outside $M_k$. Expanding (5) term by term gives $M_k=\sum_i\tau_i^k\beta_i\beta_i^T$.

The first two block moments fix the static voltage drop and a mean delay. To see this I put $x=\Phi\xi$ in (1) and multiply by $\Phi^T$, which separates the equations into $\tau_i\dot\xi_i+\xi_i=\beta_i^Tu$. A unit current step at port $b$ then produces at port $a$, for $t>0$, the voltage

$$y_a(t)=\sum_i(\beta_i)_a(\beta_i)_b\,\bigl(1-e^{-t/\tau_i}\bigr),$$

where the exponential is absent if $\tau_i=0$. The final value is $(M_0)_{ab}$. If it is nonzero, I define the mean delay as the area between the normalized response and its final value. Each exponential integrates to $\tau_i$, so

$$t_{ab}=\int_0^\infty\left[1-\frac{y_a(t)}{y_a(\infty)}\right]dt=\frac{(M_1)_{ab}}{(M_0)_{ab}}. \tag{8}$$

## 3. The reduced model

The block Krylov space of order $q$ is the span of the columns of the first $q$ state moments:

$$\mathcal K_q=\operatorname{colspan}\,[\,X_0,\ AX_0,\ \dots,\ A^{q-1}X_0\,]. \tag{9}$$

Its dimension $r$ is at most the smaller of $qm$ and $n$. I allow the columns in (9) to be linearly dependent. Let $V$ be a real $n\times r$ matrix whose columns are an orthonormal basis of $\mathcal K_q$.

I approximate the node voltages by $Vz$, with $z$ of length $r$, and require the residual of Kirchhoff's law to be orthogonal to the columns of $V$. Inserting $Vz$ in (1) and multiplying by $V^T$ gives

$$\hat C\dot z+\hat Gz=\hat Bu,\qquad \hat y=\hat B^Tz, \tag{10}$$

$$\hat G=V^TGV,\qquad \hat C=V^TCV,\qquad \hat B=V^TB. \tag{11}$$

The same matrix $V$ acts on both sides of $G$ and $C$, which makes (11) a congruence. The reduced impedance is $\hat Z(s)=\hat B^T\hat K^{-1}\hat B$ with $\hat K=\hat G+s\hat C$.

Transposing (11) shows that $\hat G$ and $\hat C$ are symmetric. For a real vector $z\ne0$ the vector $Vz$ is nonzero, because the columns of $V$ are independent. Hence

$$z^T\hat Gz=(Vz)^TG(Vz)>0,\qquad z^T\hat Cz=(Vz)^TC(Vz)\ge0. \tag{12}$$

The reduced model thus inherits the symmetry and definiteness of the full one, and it too has one matrix for input and output. All of Section 2 applies to it. I mark its quantities with hats: $\hat A=\hat G^{-1}\hat C$, $\hat X_0=\hat G^{-1}\hat B$, $\hat X_k=\hat A^k\hat X_0$ and $\hat M_k=\hat B^T\hat X_k$.

The impedance $\hat Z$ does not depend on the choice of basis. Any other real basis of $\mathcal K_q$ is $VS$ with $S$ invertible. It replaces $\hat K$ by $S^T\hat KS$ and $\hat B$ by $S^T\hat B$, and the factors $S$ cancel in $\hat B^T\hat K^{-1}\hat B$. Orthonormality is therefore a normalization, and the results hold for any basis of the same space.

## 4. Passivity

I multiply the first equation of (10) by $z^T$. The right side becomes $z^T\hat Bu=u^T\hat y$, the integrand in the definition of passivity. Since $\hat C$ is symmetric, $z^T\hat C\dot z$ is the time derivative of $\tfrac12z^T\hat Cz$. Integrating from $z(0)=0$ gives

$$\int_0^{t_1}u^T\hat y\,dt=\tfrac12\,z(t_1)^T\hat Cz(t_1)+\int_0^{t_1}z^T\hat Gz\,dt\ \ge0. \tag{13}$$

Both terms are nonnegative by (12), so the reduced model is passive. 

For the frequency domain I apply (5) to the reduced model:

$$\hat Z(s)=\sum_{i=1}^r\frac{\hat\beta_i\hat\beta_i^T}{1+s\hat\tau_i},\qquad \hat\tau_i\ge0. \tag{14}$$

Every pole lies on the negative real axis, so the model is stable and $\hat Z$ is analytic for $\sigma\ge0$. It is real for real $s$ because all coefficients are real.

To check the remaining condition I take any complex vector $w$ of length $m$ and put $\zeta=\hat K^{-1}\hat Bw$. As $\hat B$ is real,

$$w^\dagger\hat Zw=(\hat Bw)^\dagger\zeta=(\hat K\zeta)^\dagger\zeta=\zeta^\dagger(\hat G+\bar s\hat C)\zeta,$$

where $\bar s$ is the complex conjugate of $s$. The forms $\zeta^\dagger\hat G\zeta$ and $\zeta^\dagger\hat C\zeta$ are real and nonnegative, as I see by applying (12) to the real and imaginary parts of $\zeta$. Taking the real part gives

$$\tfrac12\,w^\dagger(\hat Z+\hat Z^\dagger)w=\zeta^\dagger(\hat G+\sigma\hat C)\zeta\ge0\qquad(\sigma\ge0). \tag{15}$$

So $\hat Z$ is positive real. Neither (13) nor (15) used the Krylov property: any real $V$ with independent columns gives a passive model.

The congruence also limits the time constants. By (4), $\tau_{\max}$ is the maximum of the Rayleigh quotient $x^TCx/x^TGx$ over all nonzero $x$. By (12), $\hat\tau_{\max}$ is the maximum of the same quotient over $\mathcal K_q$. A maximum over a subspace cannot exceed that over the whole space, so

$$\hat\tau_{\max}\le\tau_{\max}. \tag{16}$$

Because $\mathcal K_q$ is contained in $\mathcal K_{q+1}$, the value $\hat\tau_{\max}$ cannot decrease as $q$ grows. By (16), the reduced moment series converges throughout the disc in which I derived (7).

## 5. The first q state moments

To compare the two models I introduce the $n\times n$ matrix

$$P=V\hat G^{-1}V^TG. \tag{17}$$

From $V^TGV=\hat G$ I obtain two identities:

$$PV=V,\qquad V^TG\,(I-P)=0. \tag{18}$$

The first says that $P$ leaves every vector of $\mathcal K_q$ unchanged. The second says that the part removed by $P$ is orthogonal to $\mathcal K_q$ in the inner product $x^TGx'$. Since the range of $P$ lies in $\mathcal K_q$, the matrix $P$ is the orthogonal projector on $\mathcal K_q$ in that inner product.

Using $B=GX_0$ and $C=GA$, I can express the reduced quantities through $P$:

$$V\hat X_0=V\hat G^{-1}V^TGX_0=PX_0,\qquad V\hat A=V\hat G^{-1}V^TGAV=PAV. \tag{19}$$

I now claim that

$$V\hat X_k=X_k\qquad\text{for }k=0,\dots,q-1. \tag{20}$$

For $k=0$, the columns of $X_0$ lie in $\mathcal K_q$, so (19) gives $V\hat X_0=PX_0=X_0$. Suppose the claim holds for $k-1$. Then (19) gives

$$V\hat X_k=V\hat A\hat X_{k-1}=PAV\hat X_{k-1}=PAX_{k-1}=PX_k.$$

For $k\le q-1$ the columns of $X_k$ lie in $\mathcal K_q$, so $PX_k=X_k$, which completes the induction. For $k=q$ the displayed chain still holds, but the projector remains:

$$V\hat X_q=PX_q. \tag{21}$$

Multiplying (20) by $B^T$ yields $\hat M_k=M_k$ for $k\le q-1$. This accounts for $q$ block moments, and the other $q$ will come from symmetry.

## 6. Doubling the number of matched moments

The symmetry of $G$ and $C$ gives $GA=C=A^TG$. Applying this $k$ times gives $GA^k=(A^T)^kG$. The output matrix is $B^T=X_0^TG$, so I can move any number of factors $A$ from the input side of a moment to its output side:

$$M_{k+l}=X_0^TGA^kA^lX_0=(A^kX_0)^TG\,(A^lX_0).$$

Replacing $l$ by $l+1$ and using $GX_{l+1}=CX_l$ gives a second form. For all $k,l\ge0$, therefore,

$$M_{k+l}=X_k^TGX_l,\qquad M_{k+l+1}=X_k^TCX_l. \tag{22}$$

The reduced model has the same symmetry, so (22) also holds with hats on all matrices. For $k,l\le q-1$ I insert (11) and then (20):

$$\hat M_{k+l}=(V\hat X_k)^TG\,(V\hat X_l)=X_k^TGX_l=M_{k+l},$$

$$\hat M_{k+l+1}=(V\hat X_k)^TC\,(V\hat X_l)=X_k^TCX_l=M_{k+l+1}.$$

As $k$ and $l$ run from $0$ to $q-1$, the first line covers the orders $0$ to $2q-2$. The second line, with $k=l=q-1$, supplies the order $2q-1$. Together with Section 4 this is the result I wanted.

**Result.** Under the premises of Section 1, the model (10), (11) built on a basis of $\mathcal K_q$ is passive, its impedance is positive real, and

$$\boxed{\ \hat M_k=M_k\quad\text{for }k=0,1,\dots,2q-1.\ } \tag{23}$$

Already $q=1$ preserves $M_0$ and $M_1$, and with them all static port resistances and all mean delays (8). The order of the model is at most $qm$, whatever the number of capacitors.

## 7. The first unmatched moment

I define the part of the next state moment that lies outside the Krylov space:

$$W=(I-P)X_q.$$

By (18), $V^TGW=0$. The columns of $PX_q$ lie in the range of $V$, so $(PX_q)^TGW=0$. I insert $X_q=PX_q+W$ in the first form of (22), with $k=l=q$, and the cross terms drop out:

$$M_{2q}=(PX_q)^TG\,(PX_q)+W^TGW.$$

By (21), the first term is $\hat X_q^T\hat G\hat X_q=\hat M_{2q}$. Since $(-s)^{2q}=s^{2q}$, I obtain

$$M_{2q}-\hat M_{2q}=W^TGW\succeq0,\qquad Z(s)-\hat Z(s)=s^{2q}\,W^TGW+O(s^{2q+1}). \tag{24}$$

There are two cases. If $W\ne0$, the positive definiteness of $G$ makes at least one diagonal entry of $W^TGW$ positive. The block moment of order $2q$ is then not matched, and the count in (23) cannot be raised.

If $W=0$, the columns of $X_q$ lie in $\mathcal K_q$, so $A$ maps $\mathcal K_q$ into itself. Then (19) becomes $V\hat A=AV$, and hence $(I+sA)V=V(I+s\hat A)$. With $X_0=V\hat X_0$ this gives $(I+sA)^{-1}X_0=V(I+s\hat A)^{-1}\hat X_0$. Multiplying by $B^T$ shows that $\hat Z$ and $Z$ are the same function.

The same matrix $W$ tells me what happens at a node that is not a port. Let $p$ be the unit vector of that node, so that the model estimates its voltage as $p^TVz$. By (20), the first $q$ moments of this voltage are matched. By (21), the error in its moment of order $q$ is $p^TW$. At the ports this error vanishes, because $B^TW=X_0^TGW=0$, but the premises impose no such condition on $p$. The doubling in (23) thus rests on observing the net where it is driven.

## 8. The error at finite frequency

Equation (24) describes the neighbourhood of $s=0$. For a statement on the whole half-plane $\sigma\ge0$, I compare the full state response $F=K^{-1}B$ with its approximation $\tilde F=V\hat K^{-1}\hat B$. The residual of Kirchhoff's law is

$$\rho(s)=B-K\tilde F=K(F-\tilde F). \tag{25}$$

It satisfies $V^T\rho=\hat B-\hat K\hat K^{-1}\hat B=0$, and therefore $\tilde F^T\rho=0$. The matrix $K$ equals its transpose for complex $s$ as well, so $B^T=F^TK$. It follows that

$$Z-\hat Z=B^T(F-\tilde F)=F^T\rho=(F-\tilde F)^T\rho=\rho^TK^{-1}\rho. \tag{26}$$

The impedance error is quadratic in the residual. For real $s\ge0$, the matrix $\rho$ is real and $K$ is positive definite, so $Z-\hat Z\succeq0$. On that half-axis the reduced model cannot overestimate a driving-point impedance.

For complex $s$, I write $\rho_a$ for column $a$ of $\rho$ and insert (5) in (26):

$$(Z-\hat Z)_{ab}=\sum_i\frac{(\varphi_i^T\rho_a)(\varphi_i^T\rho_b)}{1+s\tau_i}.$$

For $\sigma\ge0$, each denominator has real part at least 1 and hence modulus at least 1. The Cauchy–Schwarz inequality, together with $\sum_i\varphi_i\varphi_i^T=G^{-1}$, then gives

$$|Z_{ab}-\hat Z_{ab}|\le\sqrt{\eta_a\eta_b},\qquad \eta_a=\rho_a^\dagger G^{-1}\rho_a. \tag{27}$$

I can evaluate this bound from the reduced solution and a static solve with $G$, without inverting $K(s)$.

## 9. Numerical illustration: a power grid section

I take a model grid whose geometry and element values are all assumed, so the numbers below belong to this model. It is a square mesh of $6\times6$ nodes, labelled by row and column from 0 to 5. Neighbouring nodes are joined by segments of resistance $R_s$ = 0.5 Ω. Each of the four corners is tied to the ideal supply through $R_p$ = 0.25 Ω and has no capacitor. Each of the other 32 nodes has a capacitance $c_0$ = 100 pF to ground. Port 1 is at node (1, 2) and port 2 at node (4, 4).

Thus $n=36$ and $m=2$, the matrix $G$ is positive definite, and $C$ is singular with rank 32. The unit of time is $t_0=R_sc_0$ = 50 ps. Solving the eigenvalue problem (4) gives $\tau_{\max}$ = 479.30 ps.

I build the basis by Gram–Schmidt orthonormalization. The two columns of $X_0$ give $v_1$ and $v_2$. Each further vector $v_{k+2}$ comes from $Av_k$, orthogonalized against all earlier vectors and normalized. This produces the spaces (9), because $\mathcal K_{q+1}$ is spanned by $\mathcal K_q$ and the images under $A$ of its two newest basis vectors. None of the first six vectors vanishes, so $q=1,2,3$ give models of order $r=2,4,6$.

**Moments.** For $q=2$, I compute the block moments of each model separately from (6) and (7). The table lists them in units of $R_st_0^k$.

| $k$ | $(M_k)_{11}$ | $(\hat M_k)_{11}$ | $(M_k)_{12}$ | $(\hat M_k)_{12}$ |
|---|---|---|---|---|
| 0 | 0.720887 | 0.720887 | 0.222989 | 0.222989 |
| 1 | 3.68787 | 3.68787 | 2.82197 | 2.82197 |
| 2 | 32.6664 | 32.6664 | 28.6711 | 28.6711 |
| 3 | 308.904 | 308.904 | 278.414 | 278.414 |
| 4 | 2952.93 | 2950.73 | 2676.56 | 2674.54 |

The orders 0 to 3 agree, as (23) requires. At order 4 the difference of the (1,1) entries is 2.202 in these units, and the expression $(W^TGW)_{11}$ of (24) gives 2.202. Both models have a static resistance of 0.360 Ω at port 1 and a static transfer resistance of 0.111 Ω. Their common mean delays are $t_{11}$ = 256 ps and $t_{12}$ = 633 ps.

At node (4, 1), which is not a port, the response to port 1 is matched in the orders 0 and 1. Its moment of order 2 is 28.878 in the full net and 28.311 in the reduced model, in units of $R_st_0^2$. At this node the match ends after $q$ moments.

**Passivity.** The four time constants of the $q=2$ model are 15.7, 24.1, 104 and 479 ps, all positive. I choose the angular frequency $\omega$ = 4 × 10⁹ rad/s. At $s=\mathrm j\omega$ the eigenvalues of $\tfrac12(\hat Z+\hat Z^\dagger)$ are 0.212 Ω and 0.225 Ω, both positive, in agreement with (15).

**Error.** At this frequency $\omega\tau_{\max}$ = 1.92, so the point lies outside the disc in which I derived (7), while the bound (27) still applies. The full net has $|Z_{11}|$ = 0.236 Ω. In the next table, the error is $|Z_{11}-\hat Z_{11}|$ and the bound is $\eta_1$, each divided by $|Z_{11}|$.

| $q$ | Order $r$ | Block moments matched | $\hat\tau_{\max}$ (ps) | Relative error | Relative bound |
|---|---|---|---|---|---|
| 1 | 2 | 2 | 336.34 | 0.213 | 0.288 |
| 2 | 4 | 4 | 478.83 | 0.00147 | 0.00159 |
| 3 | 6 | 6 | 479.30 | 2.47 × 10⁻⁵ | 2.61 × 10⁻⁵ |

The largest reduced time constant rises with $q$ and does not exceed $\tau_{\max}$, as (16) requires. The error at this frequency falls with each added block and stays below its bound. With six unknowns in place of 36, the passive model reproduces the impedance at port 1 with a relative error of 2.5 × 10⁻⁵.